# Ring-Polymer Partition Function of a Hydrogen Nucleus and Its Classical Limit: verification in Python

```python
# RESULT UNDER TEST
# A proton of mass m in a potential V has Z = Tr exp(-beta H) = lim Z_P, with
# Z_P = (m P/(2 pi beta hbar^2))^(P/2) * integral exp(-beta U_P) per direction,
# U_P = sum_j [ kappa (x_j-x_{j+1})^2/2 + V(x_j)/P ],  a closed ring of P beads,
# kappa = m P/(beta hbar)^2.  For beta*hbar*omega -> 0, Z/Z_classical tends to 1.
# Symbols: h = hbar^2/m (eV A^2), beta = 1/(kB T) (1/eV), lengths in angstrom (A).
# Example: proton in an octahedral site of Pd, V = sum_i (k x_i^2/2 + c x_i^4).
import numpy as np
from scipy import constants as sc

h_proton = sc.hbar**2 / sc.m_p / sc.e * 1e20
kB = sc.k / sc.e
k, c, T0 = 0.8, 1.0, 300.0
beta0 = 1 / (kB * T0)


def well(x):
    return 0.5 * k * x**2 + c * x**4


def kinetic(n, dx, h):
    """Kinetic-energy matrix in a basis of sinc functions."""
    d = np.subtract.outer(np.arange(n), np.arange(n))
    safe = np.where(d == 0, 1, d)
    t = np.where(d == 0, np.pi**2 / 3, 2.0 / safe**2)
    return h / (2 * dx**2) * np.where(d % 2 == 0, 1.0, -1.0) * t


def solve(x, v, h):
    return np.linalg.eigh(kinetic(len(x), x[1] - x[0], h) + np.diag(v))


def log_z(energies, beta):
    e0 = energies[0]
    return -beta * e0 + np.log(np.sum(np.exp(-beta * (energies - e0))))


def log_z_classical(x, v, beta, h):
    """Phase-space integral over position and wave number q = p/hbar."""
    q = np.linspace(-1, 1, 801) * np.sqrt(80 / (beta * h))
    momentum = np.sum(np.exp(-beta * h * q**2 / 2)) * (q[1] - q[0])
    position = np.sum(np.exp(-beta * v)) * (x[1] - x[0])
    return np.log(momentum * position / (2 * np.pi))


def spring(P, beta, h):
    return P / (beta**2 * h)


def log_z_ring(x, v, beta, h, P):
    """Ring integral done by quadrature, one bead after another."""
    d2 = np.subtract.outer(x, x)**2
    action = beta * (spring(P, beta, h) * d2 / 2 + np.add.outer(v, v) / (2 * P))
    link = np.sqrt(P / (2 * np.pi * beta * h)) * np.exp(-action) * (x[1] - x[0])
    return np.log(np.trace(np.linalg.matrix_power(link, P)))


x = np.linspace(-1.6, 1.6, 161)
dx = x[1] - x[0]
v = well(x)
E, vec = solve(x, v, h_proton)
lnZ = log_z(E, beta0)
lnZcl = log_z_classical(x, v, beta0, h_proton)

# Spring constant and prefactor extracted from the kinetic operator itself
P_ex = 32
tw, tv = np.linalg.eigh(kinetic(len(x), dx, h_proton))
free = (tv * np.exp(-beta0 / P_ex * tw)) @ tv.T
mid, step = 80, 5
kappa_measured = 2 * np.log(free[mid, mid] / free[mid, mid + step]) / (
    beta0 * (step * dx)**2)
kappa = spring(P_ex, beta0, h_proton)
assert abs(kappa_measured / kappa - 1) < 1e-6
prefactor = np.sqrt(P_ex / (2 * np.pi * beta0 * h_proton))
assert abs(free[mid, mid] / dx / prefactor - 1) < 1e-6

# Explicit three-bead integral against the trace of the operator product
y = np.linspace(-1.6, 1.6, 41)
a, b, g = np.meshgrid(y, y, y, indexing="ij")
U3 = (spring(3, beta0, h_proton) / 2 * ((a - b)**2 + (b - g)**2 + (g - a)**2)
      + (well(a) + well(b) + well(g)) / 3)
Z3_ring = (3 / (2 * np.pi * beta0 * h_proton))**1.5 * np.sum(
    np.exp(-beta0 * U3)) * (y[1] - y[0])**3
half = np.exp(-beta0 * v / 6)
factor = half[:, None] * ((tv * np.exp(-beta0 / 3 * tw)) @ tv.T) * half[None, :]
Z3_operator = np.trace(np.linalg.matrix_power(factor, 3))
assert abs(Z3_ring / Z3_operator - 1) < 1e-6

# Convergence in P: monotone on doubling, and the predicted 1/P^2 coefficient
beads = [1, 2, 4, 8, 16, 32, 64]
lnZP = np.array([log_z_ring(x, v, beta0, h_proton, P) for P in beads])
assert abs(lnZP[0] - lnZcl) < 1e-8
assert np.all(np.diff(lnZP) < 0) and lnZP[-1] > lnZ
weights = np.exp(-beta0 * E - lnZ)
density = (vec**2) @ weights
force2 = np.sum(density * (k * x + 4 * c * x**3)**2)
rate = beta0**3 * h_proton * force2 / 24
assert abs(64**2 * (lnZP[-1] - lnZ) / rate - 1) < 0.01

# Harmonic ring: quadrature against the closed form
bw = beta0 * np.sqrt(h_proton * k)
for P in (2, 8, 32):
    closed = -np.log(2 * np.sinh(P * np.arcsinh(bw / (2 * P))))
    assert abs(log_z_ring(x, 0.5 * k * x**2, beta0, h_proton, P) - closed) < 1e-7

# Size of the free ring from the inverse of its spring matrix
for P in (3, 8, 32):
    eye = np.eye(P)
    lap = 2 * eye - np.roll(eye, 1, axis=0) - np.roll(eye, -1, axis=0)
    rg2 = np.trace(np.linalg.pinv(lap)) / P / (beta0 * spring(P, beta0, h_proton))
    assert abs(rg2 / (beta0 * h_proton / 12 * (1 - 1 / P**2)) - 1) < 1e-8
rg_free = np.sqrt(beta0 * h_proton / 12)

# Classical limit by raising the mass, from diagonalization
xf = np.linspace(-1.6, 1.6, 401)
vf = well(xf)


def mean_curvature(beta):
    w = np.exp(-beta * vf)
    return np.sum(w * (k + 12 * c * xf**2)) / np.sum(w)


slope = -beta0**2 * h_proton * mean_curvature(beta0) / 24
mass_rows = []
for scale in (1, 16, 256):
    hs = h_proton / scale
    lcl = log_z_classical(xf, vf, beta0, hs)
    mass_rows.append((scale, log_z(solve(xf, vf, hs)[0], beta0) - lcl))
assert abs(256 * mass_rows[-1][1] / slope - 1) < 0.01
two_bead = log_z_ring(xf, vf, beta0, hs, 2) - lcl
assert abs(256 * two_bead / (slope * (1 - 1 / 4)) - 1) < 0.01

# Quantum excess of the free energy, three directions, several temperatures


def excess(T, h):
    bt = 1 / (kB * T)
    return -3 / bt * (log_z(solve(x, v, h)[0], bt) - log_z_classical(x, v, bt, h))


heat_rows = []
for T in (300.0, 600.0, 900.0):
    bt = 1 / (kB * T)
    heat_rows.append((T, excess(T, h_proton),
                      3 * bt * h_proton * mean_curvature(bt) / 24))
assert heat_rows[0][1] > heat_rows[1][1] > heat_rows[2][1] > 0

# Neglected coupling g (x^2 y^2 + y^2 z^2 + z^2 x^2); g = 2c makes quartic isotropic
g_cross = 2 * c


def coupled_free_energy(nb):
    x2 = vec[:, :nb].T @ (x[:, None]**2 * vec[:, :nb])
    one, e1 = np.eye(nb), np.diag(E[:nb])

    def k3(p, q, r):
        return np.kron(np.kron(p, q), r)
    H = k3(e1, one, one) + k3(one, e1, one) + k3(one, one, e1)
    H += g_cross * (k3(x2, x2, one) + k3(one, x2, x2) + k3(x2, one, x2))
    return -log_z(np.linalg.eigvalsh(H), beta0) / beta0


F_coupled = coupled_free_energy(11)
assert abs(F_coupled - coupled_free_energy(9)) < 2e-4
V3 = well(a) + well(b) + well(g) + g_cross * (a*a*b*b + b*b*g*g + g*g*a*a)
lncl3 = (np.log(np.sum(np.exp(-beta0 * V3)) * (y[1] - y[0])**3)
         - 1.5 * np.log(2 * np.pi * beta0 * h_proton))
excess_coupled = F_coupled + lncl3 / beta0

# Neglected recoil: reduced mass of the proton against one Pd atom
mass_Pd = 106.42 * sc.atomic_mass
recoil = excess(T0, h_proton * (1 + sc.m_p / mass_Pd)) - excess(T0, h_proton)

# Neglected neighbouring site: trial double well with curvature k at its minima;
# away from them its shape differs from well(x)
lattice = 3.9
distance = lattice / np.sqrt(2)
barrier = k * distance**2 / 32


def double_well(n):
    s = np.linspace(-3, 3, n)
    e = solve(s, barrier * ((2 * s / distance)**2 - 1)**2, h_proton)[0]
    w = np.exp(-beta0 * (e - e[0]))
    parity = np.where(np.arange(n) % 2 == 0, 1, -1)
    return e[1] - e[0], np.sum(parity * w) / np.sum(w)


splitting, mirror = double_well(201)
coarse = double_well(151)
assert abs(coarse[0] / splitting - 1) < 0.01 and abs(coarse[1] / mirror - 1) < 0.01

to_au = (sc.value("Bohr radius") * 1e10)**2 / sc.value("Hartree energy in eV")
print(f"Inputs: k = {k} eV/A^2, c = {c} eV/A^4, T = {T0:.0f} K")
print(f"hbar^2/m for the proton = {h_proton:.6f} eV A^2")
print(f"kB T = {1/beta0:.5f} eV")
print(f"harmonic quantum hbar*omega = {np.sqrt(h_proton*k):.5f} eV")
print(f"beta*hbar*omega = {bw:.4f} (no unit)")
print(f"zero-point energy per direction = {E[0]:.5f} eV")
print(f"first excitation energy E1-E0 = {E[1]-E[0]:.5f} eV")
print(f"spring constant per bead, kappa/P = {kappa/P_ex:.5f} eV/A^2")
print(f"spring constant, P=32, weight exp(-beta U) = {kappa:.4f} eV/A^2")
print(f"same in atomic units = {kappa*to_au:.6f} hartree/bohr^2")
print(f"spring constant extracted from kinetic matrix = {kappa_measured:.4f} eV/A^2")
print(f"spring constant, P=32, weight exp(-beta U/P) = {P_ex*kappa:.3f} eV/A^2")
print(f"free-ring radius per direction, P infinite = {rg_free:.4f} A")
print(f"three-bead Z per direction: ring integral = {Z3_ring:.8f}")
print(f"three-bead Z per direction: operator trace = {Z3_operator:.8f}")
print(f"Z per direction, diagonalization = {np.exp(lnZ):.6f}")
print(f"Z per direction, classical = {np.exp(lnZcl):.6f}")
print(f"F in three directions, quantum = {-3*lnZ/beta0:.5f} eV")
print(f"F in three directions, classical = {-3*lnZcl/beta0:.5f} eV")
print(f"quantum mean squared force per direction = {force2:.5f} eV^2/A^2")
print(f"predicted limit of P^2 ln(Z_P/Z) per direction = {rate:.5f}")
print(f"found at P=64: P^2 ln(Z_P/Z) = {64**2*(lnZP[-1]-lnZ):.5f}")
for P, value in zip(beads, lnZP):
    print(f"P={P:2d}: Z_P per direction = {np.exp(value):.6f}, "
          f"F_P - F (3 directions) = {-3*(value-lnZ)/beta0:.6f} eV")
print(f"classical mean curvature = {mean_curvature(beta0):.4f} eV/A^2")
print(f"predicted limit of (mass factor)*ln(Z/Zcl) = {slope:.5f}")
for scale, value in mass_rows:
    print(f"mass x {scale}: ln(Z/Zcl) = {value:.6f}, times factor = {scale*value:.5f}")
for T, full, lead in heat_rows:
    print(f"T={T:.0f} K: F-Fcl = {full:.5f} eV, leading formula = {lead:.5f} eV")
print(f"Neglected coupling, trial strength g = {g_cross} eV/A^4")
print(f"F with coupling = {F_coupled:.5f} eV")
print(f"F-Fcl with coupling = {excess_coupled:.5f} eV")
print(f"change of F-Fcl from Pd recoil (one atom) = {recoil:.6f} eV")
print(f"Pd lattice constant (rough) = {lattice} A, site distance = {distance:.3f} A")
print(f"trial double-well barrier = {barrier:.4f} eV")
for T in (300.0, 600.0, 900.0):
    print(f"T={T:.0f} K: exp(-barrier/kB T) = {np.exp(-barrier/(kB*T)):.3e}")
print(f"ground tunnel splitting = {splitting:.3e} eV")
print(f"mirror-path weight Tr(R exp(-beta H))/Z at 300 K = {mirror:.3e}")
print(f"square of the mirror-path weight (not a site-to-site exchange weight) = {mirror**2:.3e}")
print("PASS")
```

Output:

```
Inputs: k = 0.8 eV/A^2, c = 1.0 eV/A^4, T = 300 K
hbar^2/m for the proton = 0.004150 eV A^2
kB T = 0.02585 eV
harmonic quantum hbar*omega = 0.05762 eV
beta*hbar*omega = 2.2288 (no unit)
zero-point energy per direction = 0.03193 eV
first excitation energy E1-E0 = 0.06880 eV
spring constant per bead, kappa/P = 0.16104 eV/A^2
spring constant, P=32, weight exp(-beta U) = 5.1534 eV/A^2
same in atomic units = 0.053033 hartree/bohr^2
spring constant extracted from kinetic matrix = 5.1534 eV/A^2
spring constant, P=32, weight exp(-beta U/P) = 164.909 eV/A^2
free-ring radius per direction, P infinite = 0.1157 A
three-bead Z per direction: ring integral = 0.32817391
three-bead Z per direction: operator trace = 0.32817391
Z per direction, diagonalization = 0.312148
Z per direction, classical = 0.413083
F in three directions, quantum = 0.09030 eV
F in three directions, classical = 0.06857 eV
quantum mean squared force per direction = 0.05048 eV^2/A^2
predicted limit of P^2 ln(Z_P/Z) per direction = 0.50519
found at P=64: P^2 ln(Z_P/Z) = 0.50504
P= 1: Z_P per direction = 0.413083, F_P - F (3 directions) = -0.021729 eV
P= 2: Z_P per direction = 0.345339, F_P - F (3 directions) = -0.007837 eV
P= 4: Z_P per direction = 0.321486, F_P - F (3 directions) = -0.002286 eV
P= 8: Z_P per direction = 0.314576, F_P - F (3 directions) = -0.000601 eV
P=16: Z_P per direction = 0.312761, F_P - F (3 directions) = -0.000152 eV
P=32: Z_P per direction = 0.312302, F_P - F (3 directions) = -0.000038 eV
P=64: Z_P per direction = 0.312186, F_P - F (3 directions) = -0.000010 eV
classical mean curvature = 1.0927 eV/A^2
predicted limit of (mass factor)*ln(Z/Zcl) = -0.28272
mass x 1: ln(Z/Zcl) = -0.280172, times factor = -0.28017
mass x 16: ln(Z/Zcl) = -0.017663, times factor = -0.28260
mass x 256: ln(Z/Zcl) = -0.001104, times factor = -0.28271
T=300 K: F-Fcl = 0.02173 eV, leading formula = 0.02193 eV
T=600 K: F-Fcl = 0.01308 eV, leading formula = 0.01308 eV
T=900 K: F-Fcl = 0.00990 eV, leading formula = 0.00990 eV
Neglected coupling, trial strength g = 2.0 eV/A^4
F with coupling = 0.09634 eV
F-Fcl with coupling = 0.02477 eV
change of F-Fcl from Pd recoil (one atom) = 0.000203 eV
Pd lattice constant (rough) = 3.9 A, site distance = 2.758 A
trial double-well barrier = 0.1901 eV
T=300 K: exp(-barrier/kB T) = 6.398e-04
T=600 K: exp(-barrier/kB T) = 2.529e-02
T=900 K: exp(-barrier/kB T) = 8.617e-02
ground tunnel splitting = 1.432e-08 eV
mirror-path weight Tr(R exp(-beta H))/Z at 300 K = 5.803e-04
square of the mirror-path weight (not a site-to-site exchange weight) = 3.368e-07
PASS
```
